**Fowler–Nordheim current with the image force**

The program tests \(J=F^2/(16\pi^2\phi t^2)\exp[-(4\sqrt2/3)\phi^{3/2}v/F]\) in atomic units, where \(J\) is the current density, \(F\) the force on an electron, \(\phi\) the work function and \(y=\sqrt F/\phi\). It asserts that the elliptic forms of \(v\) and \(t\) agree with direct quadrature of the barrier exponent and its finite differences, and that the supply function agrees with a sum over momentum states. It also asserts the behaviour of \(v\) near both ends of the interval and bounds on the error of \(1-y^2+(y^2/3)\ln y\). The output shows a largest error of 0.0024 in \(v\), but a current 12 percent too low at 0.1 eV/Å for \(\phi=4.5\) eV. An energy integral without linearization gives 0.945 times the formula at 0.5 eV/Å and 0.983 times at a quarter of that field. A numerical solution of the wave equation, with the image potential cut off at the band bottom, gives 0.92 to 0.98 times the semiclassical transmission at the Fermi level between 0.3 and 0.6 eV/Å, for a Fermi energy of 8 eV. This ratio depends on the Fermi energy and on the electron's normal energy, so it is not a correction factor for \(J\).

## Numerical verification

```python
"""
Fowler-Nordheim emission through an image-rounded barrier.
Result under test, in atomic units:
  J = F^2/(16 pi^2 phi t^2) exp[-(4 sqrt(2)/3) phi^(3/2) v/F]
  v = a [E(k) - 2 b^2 K(k)],  t = a E(k),  y = sqrt(F)/phi
  a^2, b^2 = [1 +/- sqrt(1-y^2)]/2,  k^2 = 1 - b^2/a^2
F: force on an electron; phi: work function; J: current density.
G: barrier exponent; h: barrier height above the electron's normal
energy before field and image lowering; d: decay energy of emission.
Also tested: v is close to 1 - y^2 + (y^2/3) ln(y).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import ellipe, ellipkm1

HARTREE_EV = const.value("Hartree energy in eV")
BOHR_A = const.value("Bohr radius") / const.angstrom
FIELD_UNIT = HARTREE_EV / BOHR_A
CURRENT_UNIT = (const.e * const.value("Hartree energy")
                / const.hbar / BOHR_A**2)
TRIANGLE = 4 * np.sqrt(2) / 3


def elliptic_functions(y):
    """Return v, t and the field-slope function s."""
    root = np.sqrt(1 - y * y)
    a2 = (1 + root) / 2
    b2 = y * y / (4 * a2)
    a = np.sqrt(a2)
    K = ellipkm1(b2 / a2)
    E = ellipe(1 - b2 / a2)
    v = a * (E - 2 * b2 * K)
    return v, a * E, v + 3 * y * y * K / (8 * a)


def v_simple(y):
    return 1 - y**2 + y**2 * np.log(y) / 3


def t_simple(y):
    return 1 + y**2 * (1 - np.log(y)) / 9


def turning_points(h, F):
    return np.sort(np.roots([-F, h, -0.25]).real)


def barrier_exponent(h, F):
    """Direct quadrature of twice the imaginary momentum."""
    left, right = turning_points(h, F)
    width = right - left

    def integrand(angle):
        x = left + width * np.sin(angle)**2
        height = max(h - F * x - 0.25 / x, 0.0)
        return 2 * np.sqrt(2 * height) * width * np.sin(2 * angle)

    return quad(integrand, 0, np.pi / 2, epsabs=1e-12,
                epsrel=1e-10, limit=200)[0]


def v_quadrature(y):
    return barrier_exponent(1.0, y * y) * y * y / TRIANGLE


def fn_current(phi, F):
    v, t, _ = elliptic_functions(np.sqrt(F) / phi)
    return (F**2 / (16 * np.pi**2 * phi * t**2)
            * np.exp(-TRIANGLE * phi**1.5 * v / F))


def simple_current(phi, F):
    """Current in the power-law form implied by the simple v."""
    q = TRIANGLE / np.sqrt(phi)
    t = t_simple(np.sqrt(F) / phi)
    return (F**2 / (16 * np.pi**2 * phi * t**2)
            * np.exp(q - TRIANGLE * phi**1.5 / F)
            * (phi**2 / F)**(q / 6))


def integrated_current(phi, F, fermi):
    """Zero-temperature energy integral without linearizing G."""
    G_fermi = barrier_exponent(phi, F)
    scale = F / (2 * np.sqrt(2 * phi))
    upper = min(fermi / scale, 40.0)

    def integrand(z):
        G = barrier_exponent(phi + scale * z, F)
        return z * np.exp(G_fermi - G)

    value = quad(integrand, 0, upper, epsabs=1e-9, epsrel=1e-7,
                 limit=100)[0]
    return scale**2 * np.exp(-G_fermi) * value / (2 * np.pi**2)


def wave_transmission(phi, F, fermi, x_far):
    """Solve the wave equation at the Fermi level.
    The image potential is cut off where it meets the band bottom."""
    x_metal = turning_points(phi + fermi, F)[0]

    def potential(x):
        return phi - F * x - 0.25 / x

    p = np.sqrt(-2 * potential(x_far))
    p_slope = (F - 0.25 / x_far**2) / p
    start = np.array([1.0 + 0j, 1j * p - p_slope / (2 * p)])
    sol = solve_ivp(lambda x, w: [w[1], 2 * potential(x) * w[0]],
                    (x_far, x_metal), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    k = np.sqrt(2 * fermi)
    incident = (sol.y[0, -1] + sol.y[1, -1] / (1j * k)) / 2
    return p / (k * abs(incident)**2)


# Elliptic forms against quadrature and finite differences.
worst_v = 0.0
for y in (0.05, 0.2, 0.4, 0.6, 0.8, 0.95):
    v, t, s = elliptic_functions(y)
    worst_v = max(worst_v, abs(v - v_quadrature(y)))
    F, step = y * y, 1e-3
    if y < 0.9:
        slope_h = (barrier_exponent(1 + step, F)
                   - barrier_exponent(1 - step, F)) / (2 * step)
        assert abs(slope_h * F / (2 * np.sqrt(2)) - t) < 1e-5
        slope_F = -(barrier_exponent(1, F * np.exp(step))
                    - barrier_exponent(1, F * np.exp(-step))) / (2 * step)
        assert abs(slope_F * F / TRIANGLE - s) < 1e-5
assert worst_v < 1e-7

# Both ends of v, taken from the barrier integral.
y = 0.01
log_series = (1 + 3 * y**2 * np.log(y) / 8
              - (9 * np.log(2) / 8 + 3 / 16) * y**2)
assert abs(v_quadrature(y) - log_series) < 2e-7
assert abs(v_quadrature(y) - v_simple(y)) > 5e-6
gap = 1e-4
end_slope = -v_quadrature(np.sqrt(1 - gap)) / gap
end_formula = -3 * np.pi / (8 * np.sqrt(2))
assert abs(end_slope - end_formula) < 3e-5

# Accuracy of the simple formula over the whole interval.
grid = np.linspace(0.001, 0.999, 1997)
v_grid, t_grid, _ = elliptic_functions(grid)
error = v_simple(grid) - v_grid
relative = np.abs(error / v_grid)
t_error = np.max(np.abs(t_simple(grid) - t_grid))
assert np.max(np.abs(error)) < 0.003
assert np.max(relative) < 0.004
assert t_error < 0.005

# Model parameters.
phi_eV, fermi_eV, field_eVA = 4.5, 8.0, 0.5
phi, fermi = phi_eV / HARTREE_EV, fermi_eV / HARTREE_EV
F = field_eVA / FIELD_UNIT

# Supply function against a direct sum over momentum states.
n = 200
k_fermi = np.sqrt(2 * fermi)
dk = k_fermi / n
k_axis = (np.arange(n) + 0.5) * dk
transverse = k_axis[:, None]**2 + k_axis[None, :]**2
decay = 0.3 * fermi
state_sum = 0.0
for kx in k_axis:
    count = 4 * np.count_nonzero(transverse < k_fermi**2 - kx**2)
    weight = np.exp((kx**2 / 2 - fermi) / decay)
    state_sum += 2 * kx * weight * count * dk**3 / (2 * np.pi)**3
supply_integral = quad(lambda W: (fermi - W) / (2 * np.pi**2)
                       * np.exp((W - fermi) / decay), 0, fermi)[0]
supply_ratio = state_sum / supply_integral
assert abs(supply_ratio - 1) < 3e-3

# Full energy integral: the linearization improves at weak field.
full_ratio = integrated_current(phi, F, fermi) / fn_current(phi, F)
weak_ratio = (integrated_current(phi, F / 4, fermi)
              / fn_current(phi, F / 4))
assert abs(full_ratio - 1) < 0.10
assert abs(weak_ratio - 1) < 0.5 * abs(full_ratio - 1)

# Wave equation: image-rounded exponent against triangular exponent.
wave_rows = []
for field in (0.3, 0.4, 0.5, 0.6):
    f = field / FIELD_UNIT
    transmission = wave_transmission(phi, f, fermi, 200.0)
    G_wave = barrier_exponent(phi, f)
    log_prefactor = np.log(transmission) + G_wave
    assert abs(log_prefactor) < 1.2
    assert np.log(transmission) + TRIANGLE * phi**1.5 / f > 4
    wave_rows.append((field, transmission, np.exp(log_prefactor)))
prefactors = np.array([row[2] for row in wave_rows])
assert np.ptp(np.log(prefactors)) < 0.5
farther = wave_transmission(phi, F, fermi, 300.0)
assert abs(farther / wave_rows[2][1] - 1) < 1e-3

# Worked example and printed results.
y = np.sqrt(F) / phi
v, t, s = elliptic_functions(y)
a2 = (1 + np.sqrt(1 - y * y)) / 2
b2 = 1 - a2
k2 = 1 - b2 / a2
G0 = TRIANGLE * phi**1.5 / F
G = G0 * v
d = F / (2 * np.sqrt(2 * phi) * t)
J = fn_current(phi, F)
J_triangle = F**2 / (16 * np.pi**2 * phi) * np.exp(-G0)
left, right = turning_points(phi, F) * BOHR_A
q = TRIANGLE / np.sqrt(phi)

print(f"work function = {phi_eV:.2f} eV")
print(f"Fermi energy = {fermi_eV:.2f} eV")
print(f"force F = {field_eVA:.2f} eV/angstrom")
print(f"phi = {phi:.6f}, F = {F:.7f} atomic units")
print(f"y = {y:.5f} (no unit)")
print(f"barrier top above Fermi level = "
      f"{(phi - np.sqrt(F)) * HARTREE_EV:.4f} eV")
print(f"turning points = {left:.4f}, {right:.4f} angstrom")
print(f"a = {np.sqrt(a2):.6f}, b = {np.sqrt(b2):.6f}, k^2 = {k2:.6f}")
print(f"K = {ellipkm1(1-k2):.6f}, E = {ellipe(k2):.6f} (no unit)")
print(f"v = {v:.6f}, t = {t:.6f}, s = {s:.6f} (no unit)")
print(f"simple v = {v_simple(y):.6f}, t = {t_simple(y):.6f}, "
      f"s = {1-y*y/6:.6f}")
print(f"triangular exponent G0 = {G0:.5f}, rounded G = {G:.5f}")
print(f"decay energy d = {d * HARTREE_EV:.5f} eV")
print(f"current density J = {J * CURRENT_UNIT:.5e} A/angstrom^2")
print(f"converted J = {J * CURRENT_UNIT * 1e16:.5e} A/cm^2")
print(f"J / triangular-barrier J (unit prefactors) = {J / J_triangle:.3f}")
print(f"q = {q:.5f}, field power 2-q/6 = {2-q/6:.5f} (no unit)")
print(f"largest v quadrature difference = {worst_v:.1e}")
i = np.argmax(np.abs(error))
j = np.argmax(relative)
print(f"largest simple-v error = {error[i]:.6f} at y = {grid[i]:.4f}")
print(f"largest relative v error = {100*relative[j]:.4f} percent "
      f"at y = {grid[j]:.4f}")
print(f"share of grid with simple v above v = "
      f"{100*np.mean(error > 0):.1f} percent")
print(f"largest simple-t error = {t_error:.6f}")
print(f"slope dv/d(y^2) at y=1: formula {end_formula:.6f}, "
      f"quadrature {end_slope:.6f}")
print(f"slope-matched c = {1+end_formula:.6f}; 1/6 = {1/6:.6f}")
print(f"state sum / supply integral = {supply_ratio:.6f}")
print(f"energy integral / formula J at F = {full_ratio:.5f}")
print(f"energy integral / formula J at F/4 = {weak_ratio:.5f}")
print("F (eV/angstrom), y, v, simple v, J (A/angstrom^2), "
      "simple J/J")
for field in (0.1, 0.2, 0.3, 0.4, 0.5, 0.6):
    f = field / FIELD_UNIT
    yy = np.sqrt(f) / phi
    current = fn_current(phi, f)
    ratio = simple_current(phi, f) / current
    assert 0.8 < ratio < 1.02
    print(f"{field:.1f}  {yy:.4f}  {elliptic_functions(yy)[0]:.6f}  "
          f"{v_simple(yy):.6f}  {current*CURRENT_UNIT:.4e}  {ratio:.5f}")
print("F (eV/angstrom), wave transmission, transmission*exp(G)")
for field, transmission, prefactor in wave_rows:
    print(f"{field:.1f}  {transmission:.5e}  {prefactor:.4f}")
print("every check passed")
```

Running it gives:

```
work function = 4.50 eV
Fermi energy = 8.00 eV
force F = 0.50 eV/angstrom
phi = 0.165372, F = 0.0097235 atomic units
y = 0.59628 (no unit)
barrier top above Fermi level = 1.8168 eV
turning points = 0.8875, 8.1125 angstrom
a = 0.949415, b = 0.314024, k^2 = 0.890601
K = 2.535904, E = 1.112375 (no unit)
v = 0.581270, t = 1.056106, s = 0.937397 (no unit)
simple v = 0.583175, t = 1.059931, s = 0.940742
triangular exponent G0 = 13.04145, rounded G = 7.58061
decay energy d = 0.21781 eV
current density J = 3.91760e-11 A/angstrom^2
converted J = 3.91760e+05 A/cm^2
J / triangular-barrier J (unit prefactors) = 210.959
q = 4.63685, field power 2-q/6 = 1.22719 (no unit)
largest v quadrature difference = 2.2e-16
largest simple-v error = 0.002377 at y = 0.4190
largest relative v error = 0.3318 percent at y = 0.5435
share of grid with simple v above v = 100.0 percent
largest simple-t error = 0.004130
slope dv/d(y^2) at y=1: formula -0.833041, quadrature -0.833048
slope-matched c = 0.166959; 1/6 = 0.166667
state sum / supply integral = 1.000114
energy integral / formula J at F = 0.94471
energy integral / formula J at F/4 = 0.98298
F (eV/angstrom), y, v, simple v, J (A/angstrom^2), simple J/J
0.1  0.2667  0.895609  0.897561  1.4349e-34  0.87888
0.2  0.3771  0.809205  0.811551  4.5054e-20  0.92284
0.3  0.4619  0.729396  0.731743  3.7174e-15  0.94521
0.4  0.5333  0.653793  0.655961  1.1731e-12  0.95903
0.5  0.5963  0.581270  0.583175  3.9176e-11  0.96844
0.6  0.6532  0.511170  0.512775  4.2156e-10  0.97525
F (eV/angstrom), wave transmission, transmission*exp(G)
0.3  1.28081e-07  0.9835
0.4  2.26682e-05  0.9641
0.5  4.80908e-04  0.9425
0.6  3.54243e-03  0.9161
every check passed
```
